# How diamond can grow at low pressure where graphite is stable: a program that tests the result

```python
# RESULT UNDER TEST: diamond can grow at low pressure with falling total G,
# although graphite is more stable. Selection of diamond is kinetic. If
# each solid exchanges carbon separately with the gas, growing bulk diamond
# while removing bulk graphite needs an extra free-energy source.
# Symbols: A = fall of G per reaction event (eV), gap = mu_diamond-mu_graphite,
# delta = mu_H - mu_H2/2, P = pressure/(1 bar), x = mole fraction.
# Zeros of energy: graphite and H2 gas at 1 bar. Gas is ideal.
# Material inputs are rough values, not computed reference data. The surface
# energy is only an assumed input; cutting bonds on bare diamond costs more.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import xlogy

kB = const.k / const.e
T = 1100.0
kT = kB * T
pressure_torr = 30.0
pressure_pa = pressure_torr * const.torr
P = pressure_pa / const.bar
x_methane = 0.01
x_atomic_h = 0.001
g_methane = 0.31          # standard formation free energy at T, eV
g_methyl = 1.70           # standard formation free energy at T, eV
gap = 0.07                # diamond minus graphite at T, eV
g_slope = 0.0011          # temperature slope of g_methane, eV/K
v_graphite, v_diamond = 5.3, 3.4       # cm3/mol
bulk_graphite, bulk_diamond = 34., 440.  # GPa
surface_energy = 3.0      # assumed for diamond, J/m2
h2_bond = 4.48            # dissociation energy from ground state, eV
h2_theta = 85.0           # rotational temperature, K
h2_quantum = 0.52         # vibrational quantum, eV


def h2_dissociation_constant(temp, explicit=True):
    """p_H^2/(p_H2 * 1 bar), from atomic and molecular partition functions."""
    mass = const.m_p + const.m_e
    trans = (2*np.pi*mass*const.k*temp/const.h**2)**1.5
    if explicit:
        J = np.arange(80)
        spin = np.where(J % 2 == 0, 1, 3)
        rot = np.sum(spin*(2*J+1)*np.exp(-J*(J+1)*h2_theta/temp))
    else:
        rot = 2*temp/h2_theta
    vib = 1/(1-np.exp(-h2_quantum/(kB*temp)))
    density = 16*trans**2/(2**1.5*trans*rot*vib)
    return density*const.k*temp/const.bar*np.exp(-h2_bond/(kB*temp))


K_h2 = h2_dissociation_constant(T)
# The classical rotor omits a correction of order theta/(3T), near 3 percent.
assert abs(h2_dissociation_constant(T, False)/K_h2-1) < 0.04


def methane_affinity(x, solid_gap, temp=T):
    g = g_methane + g_slope*(temp-T)
    return g + kB*temp*np.log(x/((1-x)**2*P)) - solid_gap


def hydrogen_excess(temp=T):
    x_eq = np.sqrt(h2_dissociation_constant(temp)*(1-x_methane)/P)
    return kB*temp*np.log(x_atomic_h/x_eq), x_eq


A_g = methane_affinity(x_methane, 0)
A_d = methane_affinity(x_methane, gap)
delta, x_h_eq = hydrogen_excess()

# Species: CH4, H2, H, CH3, diamond, graphite.
standard_mu = np.array([g_methane, 0, -0.5*kT*np.log(K_h2),
                        g_methyl, gap, 0])


def total_G(amounts):
    n = np.asarray(amounts, dtype=float)
    gas = n[:4]
    return n @ standard_mu + kT*np.sum(xlogy(gas, gas*P/gas.sum()))


def affinity_from_G(amounts, reaction, step=1e-6):
    n, r = np.array(amounts, float), np.array(reaction, float)
    return -(total_G(n+step*r)-total_G(n-step*r))/(2*step)


to_diamond = [-1, 2, 0, 0, 1, 0]
to_graphite = [-1, 2, 0, 0, 0, 1]
feed = [x_methane, 1-x_methane, 0, 0, 0, 0]
assert abs(affinity_from_G(feed, to_diamond)-A_d) < 1e-7
assert abs(affinity_from_G(feed, to_graphite)-A_g) < 1e-7
assert A_g > A_d > 0

# Threshold fractions, and a lean gas lying between them.
x_threshold_g = brentq(lambda x: methane_affinity(x, 0), 1e-6, 0.1)
x_threshold_d = brentq(lambda x: methane_affinity(x, gap), 1e-6, 0.1)
x_lean = np.sqrt(x_threshold_g*x_threshold_d)
lean = [x_lean, 1-x_lean, 0, 0, 0, 0]
assert affinity_from_G(lean, to_graphite) > 0
assert affinity_from_G(lean, to_diamond) < 0


# Closed-gas equilibrium: direct minimization against the quadratic root.
def closed_extent(solid_gap):
    K = np.exp((g_methane-solid_gap)/kT)
    b = 1-x_methane
    return (-b+np.sqrt(b*b+4*(K*x_methane-P*b*b)/(4*P+K)))/2


def closed_amounts(diamond, graphite):
    extent = diamond+graphite
    return [x_methane-extent, 1-x_methane+2*extent, 0, 0, diamond, graphite]


extent_d, extent_g = closed_extent(gap), closed_extent(0)
for formula, chooser in ((extent_d, lambda z: closed_amounts(z, 0)),
                         (extent_g, lambda z: closed_amounts(0, z))):
    found = minimize_scalar(lambda z: total_G(chooser(z)),
                            bounds=(0, x_methane*0.999999), method="bounded",
                            options={"xatol": 1e-11})
    assert abs(found.x-formula) < 1e-6
G_start = total_G(feed)
G_d = total_G(closed_amounts(extent_d, 0))
G_g = total_G(closed_amounts(0, extent_g))
assert G_g < G_d < G_start

# Closed-system kinetics: fast diamond exchange, slow graphite exchange.
rate_ratio = 1000.0
rate_d, rate_g = 0.01, 0.01/rate_ratio


def solid_rates(_, solids):
    diamond, graphite = solids
    extent = diamond+graphite
    methane = max(x_methane-extent, 1e-9)
    hydrogen = 1-x_methane+2*extent
    reverse = hydrogen**2*P/(methane*(1+extent))
    rates = []
    for amount, prefactor, solid_gap in ((diamond, rate_d, gap),
                                         (graphite, rate_g, 0)):
        rate = prefactor*(1-reverse*np.exp(-(g_methane-solid_gap)/kT))
        if rate < 0:
            present = max(amount, 0)
            rate *= present/(present+1e-6)
        rates.append(rate)
    return rates


history = solve_ivp(solid_rates, (0, 1e5), [0, 0], method="Radau",
                    rtol=1e-8, atol=1e-10, first_step=1e-3)
assert history.success
G_history = np.array([total_G(closed_amounts(*s)) for s in history.y.T])
# Allowance covers integration error; the whole fall is far larger.
assert np.max(np.diff(G_history)) < 1e-8
assert G_start-G_history[-1] > 1e-4
peak_diamond = history.y[0].max()
assert peak_diamond > 0.95*extent_d
assert abs(history.y[0, -1]) < 1e-6
assert abs(history.y[1, -1]-extent_g) < 1e-5


# Atomic hydrogen: find methyl by balancing CH4 + H = CH3 + H2 in total G.
def driven_gas(methyl):
    return [x_methane, 1-x_methane, x_atomic_h, methyl, 0, 0]


x_methyl = brentq(lambda x: affinity_from_G(
    driven_gas(x), [-1, 1, -1, 1, 0, 0], x*1e-3), 1e-7, 1e-2)
gas_with_h = driven_gas(x_methyl)
A_methyl = A_d+delta
A_convert = 4*delta-gap
A_etch_g = 4*delta-A_g
A_etch_d = 4*delta-A_d
# Formulas neglect dilution by trace H and CH3, about 0.1 percent of the gas.
for reaction, formula in (([0, 1.5, 0, -1, 1, 0], A_methyl),
                          ([0, 2, -4, 0, 1, -1], A_convert),
                          ([1, 0, -4, 0, 0, -1], A_etch_g),
                          ([1, 0, -4, 0, -1, 0], A_etch_d)):
    assert abs(affinity_from_G(gas_with_h, reaction)-formula) < 1e-3
assert min(A_methyl, A_convert, A_etch_g, A_etch_d) > 0

# Surface cycle: bare site -> adsorbed carbon -> dehydrogenated carbon -> bare.
# Parallel channels exchange H or H2. High precision resolves tiny net fluxes.
mp.mp.dps = 40


def surface_cycle(A, excess, log_rates, e1, e2):
    edges = [(0, 1, -e1, 0), (0, 1, -e1, 1),
             (1, 2, e1-e2, 0), (1, 2, e1-e2, -2),
             (2, 0, e2+A, 0), (2, 0, e2+A, -2)]
    matrix, rates = mp.matrix(3, 3), []
    for (start, end, drive, h_used), log_rate in zip(edges, log_rates):
        half = mp.mpf(float(drive+h_used*excess))/(2*mp.mpf(float(kT)))
        prefactor = mp.power(10, mp.mpf(float(log_rate)))
        forward, backward = prefactor*mp.exp(half), prefactor*mp.exp(-half)
        rates.append((forward, backward))
        matrix[end, start] += forward
        matrix[start, start] -= forward
        matrix[start, end] += backward
        matrix[end, end] -= backward
    for col in range(3):
        matrix[2, col] = 1
    prob = mp.lu_solve(matrix, mp.matrix([0, 0, 1]))
    fluxes, dissipation, h_flux = [], mp.mpf(0), mp.mpf(0)
    for (start, end, _, h_used), (forward, backward) in zip(edges, rates):
        gain, loss = forward*prob[start], backward*prob[end]
        fluxes.append(gain-loss)
        dissipation += mp.mpf(float(kT))*(gain-loss)*mp.log(gain/loss)
        h_flux += h_used*(gain-loss)
    growth = fluxes[0]+fluxes[1]
    bookkeeping = growth*mp.mpf(float(A))+h_flux*mp.mpf(float(excess))
    assert dissipation > 0
    # Double-precision inputs limit agreement when terms nearly cancel.
    scale = dissipation+abs(growth*A)+abs(h_flux*excess)
    scale += sum(abs(flux) for flux in fluxes)
    assert abs(dissipation-bookkeeping) < mp.mpf("1e-12")*scale
    return growth


rng = np.random.default_rng(12)
draws = 400
grow_d = shrink_g = 0
A_lean = methane_affinity(x_lean, gap)
for _ in range(draws):
    log_rates = rng.uniform(-4, 4, 6)
    e1, e2 = rng.uniform(-0.3, 0.3, 2)
    assert surface_cycle(A_d, 0, log_rates, e1, e2) > 0
    assert surface_cycle(A_lean, 0, log_rates, e1, e2) < 0
    grow_d += surface_cycle(A_d, delta, log_rates, e1, e2) > 0
    shrink_g += surface_cycle(A_g, delta, log_rates, e1, e2) < 0
assert 0 < grow_d < draws and 0 < shrink_g < draws

# Coexistence pressure, without and with linear compression of each solid.
# The linear form overestimates it, because graphite stiffens under pressure.
gap_kj = gap*const.e*const.N_A/1000
p_simple = gap_kj/(v_graphite-v_diamond)


def compressed_balance(p):
    compression = v_graphite/bulk_graphite-v_diamond/bulk_diamond
    return (v_graphite-v_diamond)*p-compression*p*p/2-gap_kj


p_compressed = brentq(compressed_balance, 0, 10)
pv_shift = (v_graphite-v_diamond)*1e-6*pressure_pa/(const.e*const.N_A)
assert pv_shift < 1e-5*gap

# Surface cost of a new isolated diamond sphere.
gamma_ev = surface_energy/const.e*1e-18
atom_volume = v_diamond*1e-6/const.N_A*1e27
critical_radius = 2*gamma_ev*atom_volume/A_d


def nucleus_G(r):
    return 4*np.pi*r*r*gamma_ev-4*np.pi*r**3*A_d/(3*atom_volume)


top = minimize_scalar(lambda r: -nucleus_G(r),
                      bounds=(0.01, 1.45*critical_radius), method="bounded",
                      options={"xatol": 1e-9})
assert abs(top.x/critical_radius-1) < 1e-5

# Temperature sensitivity at fixed feed; the small gap change is omitted.
T_cross = brentq(lambda t: methane_affinity(x_methane, gap, t), 800, 1200)
A_900 = methane_affinity(x_methane, gap, 900)
A_methyl_900 = A_900+hydrogen_excess(900)[0]
assert A_900 < 0 < A_methyl_900


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("Material inputs below are rough or assumed values")
show("temperature", T, "K")
show("thermal energy kT", kT, "eV")
show("pressure", pressure_torr, "Torr")
show("P = pressure / 1 bar", P)
show("methane fraction", 100*x_methane, "%")
show("atomic H fraction", 100*x_atomic_h, "%")
show("methane formation free energy g", g_methane, "eV")
show("methyl formation free energy", g_methyl, "eV")
show("diamond minus graphite gap", gap, "eV")
show("molar volume graphite", v_graphite, "cm3/mol")
show("molar volume diamond", v_diamond, "cm3/mol")
show("bulk modulus graphite", bulk_graphite, "GPa")
show("bulk modulus diamond", bulk_diamond, "GPa")
show("coexistence pressure, incompressible", p_simple, "GPa", ".2f")
show("coexistence pressure, compressible", p_compressed, "GPa", ".2f")
show("pressure shift of gap in reactor", pv_shift, "eV", ".2e")
show("A methane to graphite", A_g, "eV")
show("A methane to diamond", A_d, "eV")
show("supersaturation for graphite", np.exp(A_g/kT), "", ".2f")
show("supersaturation for diamond", np.exp(A_d/kT), "", ".2f")
show("threshold methane for graphite", 100*x_threshold_g, "%", ".3f")
show("threshold methane for diamond", 100*x_threshold_d, "%", ".3f")
show("closed yield, diamond only", 100*extent_d/x_methane, "% of C", ".1f")
show("closed yield, graphite", 100*extent_g/x_methane, "% of C", ".1f")
show("G fall, diamond only", 1000*(G_start-G_d), "meV/feed molecule")
show("G fall, graphite", 1000*(G_start-G_g), "meV/feed molecule")
show("diamond/graphite rate-prefactor ratio", rate_ratio)
show("peak diamond in kinetic model", 100*peak_diamond/x_methane,
     "% of C", ".1f")
show("final graphite in kinetic model", 100*history.y[1, -1]/x_methane,
     "% of C", ".1f")
show("H2 bond energy", h2_bond, "eV")
show("H2 rotational temperature", h2_theta, "K")
show("H2 vibrational quantum", h2_quantum, "eV")
show("H2 dissociation constant", K_h2, "", ".2e")
show("equilibrium atomic H fraction", x_h_eq, "", ".2e")
show("hydrogen excess delta", delta, "eV per H", ".3f")
show("balanced methyl fraction", x_methyl, "", ".2e")
show("A methyl to diamond", A_methyl, "eV", ".3f")
show("A graphite + 4H to diamond + 2H2", A_convert, "eV", ".2f")
show("A graphite etching by H", A_etch_g, "eV", ".2f")
show("A diamond etching by H", A_etch_d, "eV", ".2f")
show("random surface models", draws, "", "d")
show("driven models growing diamond", grow_d, "", "d")
show("driven models removing graphite", shrink_g, "", "d")
show("assumed diamond surface energy", surface_energy, "J/m2")
show("critical radius from methane", critical_radius, "nm", ".2f")
show("temperature slope of g", 1000*g_slope, "meV/K")
show("methane-diamond crossover", T_cross, "K", ".0f")
show("A methane to diamond at 900 K", A_900, "eV", ".3f")
show("A methyl to diamond at 900 K", A_methyl_900, "eV", ".3f")
print("done: every assertion held")
```

It prints:

```
Material inputs below are rough or assumed values
temperature: 1100 K
thermal energy kT: 0.09479 eV
pressure: 30 Torr
P = pressure / 1 bar: 0.04
methane fraction: 1 %
atomic H fraction: 0.1 %
methane formation free energy g: 0.31 eV
methyl formation free energy: 1.7 eV
diamond minus graphite gap: 0.07 eV
molar volume graphite: 5.3 cm3/mol
molar volume diamond: 3.4 cm3/mol
bulk modulus graphite: 34 GPa
bulk modulus diamond: 440 GPa
coexistence pressure, incompressible: 3.55 GPa
coexistence pressure, compressible: 4.26 GPa
pressure shift of gap in reactor: 7.88e-08 eV
A methane to graphite: 0.1805 eV
A methane to diamond: 0.1105 eV
supersaturation for graphite: 6.71
supersaturation for diamond: 3.21
threshold methane for graphite: 0.151 %
threshold methane for diamond: 0.316 %
closed yield, diamond only: 68.2 % of C
closed yield, graphite: 84.7 % of C
G fall, diamond only: 0.4459 meV/feed molecule
G fall, graphite: 0.988 meV/feed molecule
diamond/graphite rate-prefactor ratio: 1000
peak diamond in kinetic model: 68.0 % of C
final graphite in kinetic model: 84.7 % of C
H2 bond energy: 4.48 eV
H2 rotational temperature: 85 K
H2 vibrational quantum: 0.52 eV
H2 dissociation constant: 6.66e-16
equilibrium atomic H fraction: 1.28e-07
hydrogen excess delta: 0.849 eV per H
balanced methyl fraction: 1.68e-04
A methyl to diamond: 0.960 eV
A graphite + 4H to diamond + 2H2: 3.33 eV
A graphite etching by H: 3.22 eV
A diamond etching by H: 3.29 eV
random surface models: 400
driven models growing diamond: 35
driven models removing graphite: 361
assumed diamond surface energy: 3 J/m2
critical radius from methane: 1.91 nm
temperature slope of g: 1.1 meV/K
methane-diamond crossover: 988 K
A methane to diamond at 900 K: -0.086 eV
A methyl to diamond at 900 K: 1.028 eV
done: every assertion held
```
